# Zeros, hole pockets and arcs in the Yang-Rice-Zhang ansatz: a numerical check

```python
"""
Yang-Rice-Zhang (YRZ) propagator: zeros, hole pockets, Luttinger count, arcs.
  G(k,w) = g_t / (w - xi - gap^2/(w + xi0)),  energies in eV, k in 1/a
  xi0 : nearest-neighbour band (no chemical potential), xi : full band minus mu
  gap : D0 (cos kx - cos ky)
Claims under test:
  G(k,0) = 0 on |kx|+|ky| = pi (away from the nodes);
  if 2*fraction(G(k,0)>0) = 1-x, then 2*(hole - electron pocket fraction) = x;
  pole weight on a hole pocket: Z = g_t |xi0| / (|xi0| + xi).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

T_BARE, LATTICE = 0.4, 0.39          # eV, nm: rough cuprate values
X_MAIN, BROADENING, TEMPERATURE = 0.10, 0.010, 100.0
ZONE = 4 * np.pi**2


def zone_grid(n):
    """Midpoints of one quadrant; n even and n+1 odd avoid xi0 = 0 exactly."""
    kx = (np.arange(n) + 0.5) * np.pi / n
    ky = (np.arange(n + 1) + 0.5) * np.pi / (n + 1)
    return kx[:, None], ky[None, :]


gx, gy = zone_grid(1600)
# bond amplitude of the half-filled mean field with equal hopping and pairing
CHI = np.mean(np.sqrt(np.cos(gx)**2 + np.cos(gy)**2)) / (2 * np.sqrt(2))


def parameters(x):
    g_t, g_s = 2 * x / (1 + x), 4 / (1 + x)**2
    exchange = T_BARE / 3
    return dict(gt=g_t, gs=g_s,
                t=g_t * T_BARE + 0.375 * g_s * exchange * CHI,
                t1=-0.3 * g_t * T_BARE, t2=0.2 * g_t * T_BARE,
                d0=0.3 * T_BARE * (1 - x / 0.2))


def dispersions(kx, ky, p):
    """xi0, full band without mu, gap"""
    cx, cy = np.cos(kx), np.cos(ky)
    xi0 = -2 * p['t'] * (cx + cy)
    band = (xi0 - 4 * p['t1'] * cx * cy
            - 2 * p['t2'] * (np.cos(2 * kx) + np.cos(2 * ky)))
    return xi0, band, p['d0'] * (cx - cy)


def luttinger_mu(x, p, kx, ky):
    """g_t/G(k,0) = mu - m(k), so the count 1-x fixes mu as a quantile of m."""
    xi0, band, gap = dispersions(kx, ky, p)
    return np.quantile(band + gap**2 / xi0, (1 - x) / 2)


def two_bands(xi, xi0, gap):
    """lower and upper pole energies and the electron weight of the lower"""
    half = (xi + xi0) / 2
    root = np.sqrt(half**2 + gap**2)
    centre = (xi - xi0) / 2
    return centre - root, centre + root, 0.5 * (1 - half / root)


def matrices(kx, ky, p, mu):
    xi0, band, gap = dispersions(np.asarray(kx), np.asarray(ky), p)
    h = np.empty(np.shape(xi0) + (2, 2))
    h[..., 0, 0], h[..., 1, 1] = band - mu, -xi0
    h[..., 0, 1] = h[..., 1, 0] = gap
    return h


def resolvent(kx, ky, w, p, mu):
    """G/g_t as the 11 element of the inverse matrix"""
    h = matrices(kx, ky, p, mu)
    return np.linalg.inv(w * np.eye(2) - h)[..., 0, 0]


def trace_pocket(p, mu, rays=4000):
    """Follow the pocket boundary along rays from a centre on the diagonal.
    theta = 0 points to the front node, theta = pi to (pi/2, pi/2)."""
    front = brentq(lambda k: dispersions(k, k, p)[1] - mu, 0.5, np.pi / 2)
    centre = (front + np.pi / 2) / 2
    theta = 2 * np.pi * np.arange(rays) / rays
    ux, uy = np.cos(theta + 1.25 * np.pi), np.sin(theta + 1.25 * np.pi)

    def boundary(r, vx, vy):
        xi0, band, gap = dispersions(centre + r * vx, centre + r * vy, p)
        return (band - mu) * xi0 + gap**2

    radii = np.linspace(0, 1.9, 381)
    outside = boundary(radii[None, :], ux[:, None], uy[:, None]) > 0
    assert np.all(outside.any(axis=1)) and not outside[:, 0].any()
    first = outside.argmax(axis=1)
    low, high = radii[first - 1], radii[first]
    for _ in range(48):
        mid = (low + high) / 2
        out = boundary(mid, ux, uy) > 0
        high, low = np.where(out, mid, high), np.where(out, low, mid)
    r = (low + high) / 2
    area = 0.5 * np.sum(r**2) * 2 * np.pi / rays
    return front, theta, r, centre + r * ux, centre + r * uy, area


p = parameters(X_MAIN)
mu = luttinger_mu(X_MAIN, p, gx, gy)
print(f"bond amplitude chi = {CHI:.4f}")
print(f"inputs: t = {T_BARE} eV, a = {LATTICE} nm, x = {X_MAIN:.2f}")
print(f"g_t = {p['gt']:.4f}, g_s = {p['gs']:.4f}")
print(f"t(x) = {1e3*p['t']:.1f} meV, t'(x) = {1e3*p['t1']:.1f} meV, "
      f"t''(x) = {1e3*p['t2']:.1f} meV")
print(f"gap amplitude D0 = {1e3*p['d0']:.1f} meV, mu = {1e3*mu:.1f} meV")

# --- zero line, found as a root of the inverted matrix
for kx in (0.15, 0.30, 0.45):
    root = brentq(lambda k: resolvent(kx, k, 0.0, p, mu), 2.0, 3.1)
    assert abs(kx + root - np.pi) < 1e-9
    assert abs(resolvent(kx, root, 0.0, p, mu)) < 1e-6
print(f"zero of G(k,0) at kx = {kx:.2f}/a: ky = {root:.5f}/a, "
      f"sum/pi = {(kx+root)/np.pi:.6f}")

# --- phase winding and Luttinger integral at single momenta
freq = 1e-6 * np.sinh(np.linspace(-25, 25, 20001))
for kx, ky in ((0.3, 0.5), (2.0, 2.4), (2.8, 0.2), (1.40, 1.45), (1.0, 2.0)):
    xi0, band, gap = dispersions(kx, ky, p)
    xi = band - mu
    g_axis = 1 / (1j * freq - xi - gap**2 / (1j * freq + xi0))
    phase = np.unwrap(np.angle(g_axis))
    winding = 0.5 - (phase[-1] - phase[0]) / (2 * np.pi)
    energies, vectors = np.linalg.eigh(matrices(kx, ky, p, mu))
    occupied = energies < 0
    assert abs(winding - (occupied.sum() - (xi0 > 0))) < 1e-3
    assert abs(winding - (resolvent(kx, ky, 0.0, p, mu) > 0)) < 1e-3

    def integrand(w):
        z = 1j * w
        g = 1 / (z - xi - gap**2 / (z + xi0))
        return (g * (-gap**2 / (z + xi0)**2)).real / np.pi
    integral = (quad(integrand, 0, 1, limit=500)[0]
                + quad(integrand, 1, np.inf, limit=500)[0])
    auxiliary = np.sum(vectors[1]**2 * occupied)
    assert abs(integral - (float(xi0 > 0) - auxiliary)) < 1e-5

# --- area law: mu from the sign of G, area from the traced curve
print("doping x | mu (meV) | 2*(4 pockets)/zone | one pocket (nm^-2)")
for x in (0.05, 0.08, 0.10, 0.12, 0.14):
    px = parameters(x)
    mux = luttinger_mu(x, px, gx, gy)
    area = trace_pocket(px, mux)[-1]
    assert abs(8 * area / ZONE - x) < 2e-4
    print(f"  {x:.2f} | {1e3*mux:7.1f} | {8*area/ZONE:.5f} | "
          f"{area/LATTICE**2:.3f}")

# --- electron pockets: onset and general law
cx_grid, cy_grid = zone_grid(400)


def electron_margin(x):
    q = parameters(x)
    xi0, band, gap = dispersions(cx_grid, cy_grid, q)
    m = band + gap**2 / xi0
    return m[xi0 > 0].min() - np.quantile(m, (1 - x) / 2)


onset = brentq(electron_margin, 0.14, 0.19, xtol=1e-5)
x_high = 0.19
ph = parameters(x_high)
muh = luttinger_mu(x_high, ph, gx, gy)
xi0, band, gap = dispersions(gx, gy, ph)
lower, upper, _ = two_bands(band - muh, xi0, gap)
holes, electrons = np.mean(lower > 0), np.mean(upper < 0)
assert electrons > 0 and abs(2 * (holes - electrons) - x_high) < 1e-4
print(f"electron pockets appear at x = {onset:.3f}")
print(f"x = {x_high}: 2A_h = {2*holes:.4f}, 2A_e = {2*electrons:.4f}, "
      f"difference = {2*(holes-electrons):.4f}")

# --- weight around the pocket at the main doping
front, theta, r, kx, ky, area = trace_pocket(p, mu)
xi0, band, gap = dispersions(kx, ky, p)
xi = band - mu
energies, vectors = np.linalg.eigh(matrices(kx, ky, p, mu))
assert np.max(np.abs(energies[:, 0])) < 1e-10
weight = vectors[:, 0, 0]**2
formula = np.abs(xi0) / (np.abs(xi0) + xi)
assert np.max(np.abs(weight - formula)) < 1e-8
back = len(theta) // 2
xi_back = dispersions(np.pi / 2, np.pi / 2, p)[1] - mu
assert abs(kx[back] - np.pi / 2) < 1e-9 and weight[back] < 1e-12
assert abs(weight[0] - 1) < 1e-12
q = (kx[back + 10] - ky[back + 10]) / np.sqrt(2)
assert abs(weight[back + 10] / (2 * p['d0']**2 * q**2 / xi_back**2) - 1) < 0.01

image = -resolvent(kx, ky, 1j * BROADENING, p, mu).imag / np.pi
image_ratio = image / image[0]
assert abs(image_ratio[back]
           - BROADENING**2 / (xi_back**2 + BROADENING**2)) < 1e-9
print(f"front node: k = {front:.4f}/a on both axes = {front/np.pi:.4f} pi/a")
print(f"xi at (pi/2,pi/2) = {1e3*xi_back:.1f} meV")
print(f"angle from front (deg) | Z/g_t | Z | image at "
      f"{1e3*BROADENING:.0f} meV, front = 1")
for degrees in (0, 45, 90, 135, 180):
    i = round(degrees / 360 * len(theta))
    print(f"  {degrees:3d} | {weight[i]:.4f} | {p['gt']*weight[i]:.4f} | "
          f"{image_ratio[i]:.4f}")

# --- arc end, lengths, integrated weight
end = np.argmax(weight[:back] < 0.5)
assert abs(abs(gap[end] / xi0[end]) - 1) < 0.02
assert abs(xi[end] / abs(xi0[end]) - 1) < 0.02
step = 2 * np.pi / len(theta)
slope = (np.roll(r, -1) - np.roll(r, 1)) / (2 * step)
length = np.sqrt(r**2 + slope**2) * step


def lower_energy(ax, ay):
    e0, b, g = dispersions(ax, ay, p)
    return two_bands(b - mu, e0, g)[0]


h = 1e-5
speed = np.hypot(lower_energy(kx + h, ky) - lower_energy(kx - h, ky),
                 lower_energy(kx, ky + h) - lower_energy(kx, ky - h)) / (2 * h)
line_weight = 8 * weight * length / speed / ZONE
dmu = 1e-4
slope_count = -8 * (trace_pocket(p, mu + dmu)[-1]
                    - trace_pocket(p, mu - dmu)[-1]) / (2 * dmu) / ZONE
assert abs(line_weight.sum() / slope_count - 1) < 2e-3
arc = weight > 0.5
arc_angle = np.degrees(abs(np.arctan2(np.pi - ky[end], np.pi - kx[end])
                           - np.pi / 4))
print(f"first traced point past the arc end (Z = g_t/2): k = ({kx[end]/np.pi:.3f}, {ky[end]/np.pi:.3f}) "
      "pi/a")
print(f"arc half-angle seen from (pi,pi) = {arc_angle:.1f} deg")
print(f"arc length, summed over rays = {length[arc].sum()/LATTICE:.2f} nm^-1, "
      f"whole perimeter = {length.sum()/LATTICE:.2f} nm^-1")
print(f"zero-energy weight/g_t: line integral = {line_weight.sum():.4f}, "
      f"dn_L/dmu = {slope_count:.4f} per eV")
print(f"share of that weight on the arc, summed over rays = "
      f"{line_weight[arc].sum()/line_weight.sum():.4f}")

# --- effects outside the simple picture
xi0, band, gap = dispersions(gx, gy, p)
lower, upper, z_low = two_bands(band - mu, xi0, gap)
n_c = 2 * np.mean(z_low * (lower < 0) + (1 - z_low) * (upper < 0))
n_f = 2 * np.mean((1 - z_low) * (lower < 0) + z_low * (upper < 0))
n_sign = 2 * np.mean(band - mu + gap**2 / xi0 < 0)
assert abs((n_c - n_sign) - (1 - n_f)) < 1e-4
print(f"Luttinger count n_L = {n_sign:.4f}, spectral filling n_c = {n_c:.4f}, "
      f"auxiliary n_f = {n_f:.4f}")

shift = 0.010
xi0_s = xi0 - shift
mu_s = np.quantile(band + gap**2 / xi0_s, (1 - X_MAIN) / 2)
low_s, up_s, _ = two_bands(band - mu_s, xi0_s, gap)
net = 2 * (np.mean(low_s > 0) - np.mean(up_s < 0))
v0 = np.mean(xi0_s > 0)
assert abs(net - (X_MAIN + 1 - 2 * v0)) < 1e-4 and abs(net - X_MAIN) > 1e-3
print(f"zeros displaced by {1e3*shift:.0f} meV: V0 = {v0:.4f}, "
      f"2(A_h-A_e) = {net:.4f}")

kt = const.k * TEMPERATURE / const.e


def fermi(e):
    return 0.5 * (1 - np.tanh(e / (2 * kt)))


thermal = 2 - 2 * np.mean(fermi(lower) + fermi(upper))
print(f"pocket top, highest grid point = {1e3*lower.max():.1f} meV above Fermi level, "
      f"kT at {TEMPERATURE:.0f} K = {1e3*kt:.2f} meV")
print(f"net hole count at {TEMPERATURE:.0f} K, same mu = {thermal:.4f}")
width = np.sqrt(2) * (np.pi / 2 - front) / LATTICE
velocity = speed[0] * LATTICE
print(f"pocket width on diagonal = {width:.3f} nm^-1, "
      f"front velocity = {velocity:.4f} eV nm")
print(f"lifetime half-width at {1e3*BROADENING:.0f} meV = "
      f"{BROADENING/velocity:.3f} nm^-1")
bilayer = 0.05 * p['gt']
form = (np.cos(gx) - np.cos(gy))**2 / 4
x_pair = [1 - 2 * np.mean(band + s * bilayer * form + gap**2 / xi0 < mu)
          for s in (-1, 1)]
print(f"bilayer hopping {1e3*bilayer:.1f} meV (rough, added to xi only): 2A_h = "
      f"{x_pair[0]:.4f} and {x_pair[1]:.4f}")
print("all assertions hold")
```

Running it gives:

```
bond amplitude chi = 0.3387
inputs: t = 0.4 eV, a = 0.39 nm, x = 0.10
g_t = 0.1818, g_s = 3.3058
t(x) = 128.7 meV, t'(x) = -21.8 meV, t''(x) = 14.5 meV
gap amplitude D0 = 60.0 meV, mu = -101.6 meV
zero of G(k,0) at kx = 0.45/a: ky = 2.69159/a, sum/pi = 1.000000
doping x | mu (meV) | 2*(4 pockets)/zone | one pocket (nm^-2)
  0.05 |   -78.2 | 0.04999 | 1.622
  0.08 |   -93.5 | 0.08000 | 2.596
  0.10 |  -101.6 | 0.10000 | 3.245
  0.12 |  -109.1 | 0.11999 | 3.893
  0.14 |  -116.9 | 0.14000 | 4.542
electron pockets appear at x = 0.169
x = 0.19: 2A_h = 0.2306, 2A_e = 0.0406, difference = 0.1900
front node: k = 1.2608/a on both axes = 0.4013 pi/a
xi at (pi/2,pi/2) = 159.8 meV
angle from front (deg) | Z/g_t | Z | image at 10 meV, front = 1
    0 | 1.0000 | 0.1818 | 1.0000
   45 | 0.9879 | 0.1796 | 0.9879
   90 | 0.6099 | 0.1109 | 0.6129
  135 | 0.0137 | 0.0025 | 0.0178
  180 | 0.0000 | 0.0000 | 0.0039
first traced point past the arc end (Z = g_t/2): k = (0.619, 0.302) pi/a
arc half-angle seen from (pi,pi) = 16.4 deg
arc length, summed over rays = 4.10 nm^-1, whole perimeter = 8.01 nm^-1
zero-energy weight/g_t: line integral = 1.2044, dn_L/dmu = 1.2044 per eV
share of that weight on the arc, summed over rays = 0.8578
Luttinger count n_L = 0.9000, spectral filling n_c = 0.8609, auxiliary n_f = 1.0391
zeros displaced by 10 meV: V0 = 0.4751, 2(A_h-A_e) = 0.1498
pocket top, highest grid point = 79.3 meV above Fermi level, kT at 100 K = 8.62 meV
net hole count at 100 K, same mu = 0.1035
pocket width on diagonal = 1.124 nm^-1, front velocity = 0.1399 eV nm
lifetime half-width at 10 meV = 0.071 nm^-1
bilayer hopping 9.1 meV (rough, added to xi only): 2A_h = 0.0988 and 0.1012
all assertions hold
```
